**Restricted open-shell Kohn-Sham singlet: shell Fock operators and coupling operator**

The singlet energy E_S = 2E_M − E_T is built from a mixed determinant M (α: c+a, β: c+b) and a triplet determinant T (α: c+a+b, β: c) on common orbitals in shells c (closed), a, b (open) and v (virtual); its gradient under rotations exp(κ) is 2⟨p|F_X − F_Y|q⟩, with shell operators F_X formed from the unrestricted Kohn-Sham matrices of M and T. A coupling operator R, with in-shell blocks D plus a shift and off-diagonal blocks λ_XY(F_X − F_Y), has self-consistent eigenvectors that make E_S stationary, and near a solution plain iteration follows, to first order, κ' = (1 − mH)κ with H the orbital Hessian and m = λ/(2 × shifted gap). The program asserts the determinant energies against pyscf UKS, the Hartree-Fock spin algebra and the dependence on the a-b angle θ against explicit CI vectors, all six gradient blocks against finite differences at distorted orbitals, and the Hartree-Fock solution against CASSCF(2,2). It also asserts stationarity of E_S along the steepest direction of E_M, equal energies and density matrices but different eigenvalues for another choice of D, λ and shift, the signs of the θ curvatures, and six iterates against the linear map for both signs of λ_ab. For formaldehyde n→π* (PBE0/6-31G) the excitation energy is 3.59 eV with relaxed and 4.38 eV with frozen orbitals, and the θ curvature is +0.54 Eh. For ethylene π→π* (PBE0/STO-3G) the curvature is −1.32 Eh, the spectral radius is 0.565 for λ_ab = −1/2 and 1.579 for λ_ab = +1/2, and the solution started from θ = 45° lies 5.00 eV above the ground state against 9.58 eV for the π→π* solution.

## Verification by program

```python
# Restricted open-shell Kohn-Sham (ROKS) singlet, E_S = 2 E_M - E_T, hartree units.
# Shells: c closed, a and b open, v virtual (index 0..3), projectors P_X.
# M: alpha c+a, beta c+b.  T: alpha c+a+b, beta c.  F^s = dE/dP^s.
# F_c = 2(FMa+FMb)-(FTa+FTb), F_a = 2FMa-FTa, F_b = 2FMb-FTa, F_v = 0.
# Under C -> C exp(kappa): dE_S/dkappa_pq = 2 <p|F_X-F_Y|q>, q in X, p in Y.
# Coupling operator R: in-shell blocks D + shift*index, off blocks lam_XY (F_X-F_Y).
# Its self-consistent eigenvectors make E_S stationary; near a solution plain
# iteration obeys, to first order in kappa,
# kappa' = (1 - m H) kappa, H orbital Hessian, m = lam/(2*shifted gap).
# theta is the a-b rotation angle; Delta = (bb-aa)/sqrt2.
import numpy as np
from scipy.linalg import expm, eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, mcscf, fci, symm
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)

class Model:
    def __init__(s, mol, xc=None, grid=None):
        s.mol, s.xc, n = mol, xc, mol.nao
        s.n, s.nc = n, mol.nelectron // 2 - 1
        s.sh = np.array([0] * s.nc + [1, 2] + [3] * (n - s.nc - 2))
        s.S = mol.intor('int1e_ovlp')
        s.h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
        s.eri = mol.intor('int2e')
        s.eJ = s.eri.reshape(n * n, n * n)
        s.eK = s.eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
        s.hyb = 1.0
        if xc:
            s.ni = dft.numint.NumInt()
            s.hyb = s.ni.hybrid_coeff(xc)
            s.grids = dft.gen_grid.Grids(mol)
            s.grids.atom_grid = grid
            s.grids.build(with_non0tab=True)
            s.ao = s.ni.eval_ao(mol, s.grids.coords, deriv=1)
    def det(s, Pu, Pd):
        n, P = s.n, Pu + Pd
        J = (s.eJ @ P.ravel()).reshape(n, n)
        E = s.mol.energy_nuc() + np.sum((s.h + 0.5 * J) * P)
        F = []
        for Q in (Pu, Pd):
            K = (s.eK @ Q.ravel()).reshape(n, n)
            E -= 0.5 * s.hyb * np.sum(K * Q)
            F.append(s.h + J - s.hyb * K)
        if s.xc:
            w = s.grids.weights
            rho = np.array([np.einsum('xgi,gi->xg', s.ao, s.ao[0] @ Q) for Q in (Pu, Pd)])
            rho[:, 1:] *= 2
            exc, vxc = s.ni.eval_xc_eff(s.xc, rho, deriv=1, xctype='GGA')[:2]
            E += np.dot(w * exc, rho[0, 0] + rho[1, 0])
            for k in (0, 1):
                wv = vxc[k] * w
                wv[0] *= 0.5
                V = s.ao[0].T @ np.einsum('xg,xgi->gi', wv, s.ao)
                F[k] = F[k] + V + V.T
        return E, F
    def dms(s, C):
        Pc, Pa, Pb = [C[:, s.sh == k] @ C[:, s.sh == k].T for k in range(3)]
        return (Pc + Pa, Pc + Pb), (Pc + Pa + Pb, Pc)
    def grad(s, F):
        W = np.zeros((s.n, s.n))
        for k in range(3):
            W[:, s.sh == k] = F[k][:, s.sh == k]
        return 2 * (W - W.T)
    def roks(s, C):
        dM, dT = s.dms(C)
        EM, (Mu, Md) = s.det(*dM)
        ET, (Tu, Td) = s.det(*dT)
        mo = lambda A: C.T @ A @ C
        F = [mo(2 * (Mu + Md) - Tu - Td), mo(2 * Mu - Tu), mo(2 * Md - Tu)]
        return dict(ES=2 * EM - ET, EM=EM, ET=ET, F=F, G=s.grad(F),
                    GM=s.grad([mo(Mu + Md), mo(Mu), mo(Md)]))
    def lam(s, lab, scale=1.0):
        L = np.array([[0, 1, 1, .5], [1, 0, lab, 1], [1, lab, 0, 1], [.5, 1, 1, 0]])
        return scale * L[s.sh[:, None], s.sh[None, :]]
    def coupling(s, r, lab, shift, scale=1.0, alt=False):
        D = 0.5 * (r['F'][1] + r['F'][2]) if alt else 0.5 * r['F'][0]
        low = np.where(s.sh[:, None] > s.sh[None, :], s.lam(lab, scale) * r['G'] / 2, 0)
        same = s.sh[:, None] == s.sh[None, :]
        return np.where(same, D, 0) + np.diag(shift * s.sh) + low + low.T
    def solve(s, C0, lab, shift=0.3, scale=1.0, alt=False, tol=1e-7):
        U, Rs, Es = np.eye(s.n), [], []
        for it in range(80):
            r = s.roks(C0 @ U)
            R = s.coupling(r, lab, shift, scale, alt)
            if abs(r['G']).max() < tol:
                w, V = eigh(R)
                assert abs(V[s.sh[:, None] != s.sh[None, :]]).max() < 1e-5
                r.update(C=C0 @ U @ V, eps=w - shift * s.sh, it=it)
                return r
            Rs = (Rs + [U @ R @ U.T])[-8:]
            Es = (Es + [(U @ r['G'] @ U.T).ravel()])[-8:]
            B = np.array(Es) @ np.array(Es).T
            m = len(Es)
            A = np.ones((m + 1, m + 1)); A[m, m] = 0
            A[:m, :m] = B / B.diagonal().max()
            rhs = np.zeros(m + 1); rhs[m] = 1
            c = np.linalg.lstsq(A, rhs, rcond=None)[0][:m]
            U = eigh(sum(x * Y for x, Y in zip(c, Rs)))[1]
        raise AssertionError('ROKS iteration not converged')
    def theta(s, t):
        K = np.zeros((s.n, s.n)); K[s.nc + 1, s.nc] = t
        return K - K.T
    def ground(s):
        mf = dft.RKS(s.mol, xc=s.xc) if s.xc else scf.RHF(s.mol)
        if s.xc:
            mf.grids = s.grids
        mf.conv_tol = 1e-10
        mf.kernel()
        assert mf.converged
        return mf

def out(label, x, unit, d=6):
    print(f"{label} = {x:.{d}f} {unit}")
def distorted(m, C):
    K = 0.03 * rng.normal(size=(m.n, m.n)); K = K - K.T
    K[m.nc, m.nc + 1] = K[m.nc + 1, m.nc] = 0
    return C @ expm(K + m.theta(0.3))
def curvature(m, C, h=0.01):
    e = [m.roks(C @ expm(m.theta(t)))['ES'] for t in (-h, 0, h)]
    return (e[0] - 2 * e[1] + e[2]) / h**2

# ---------- formaldehyde ----------
rCO, rCH, HCH = 1.21, 1.10, 116.0
y, z = rCH * np.sin(np.radians(HCH / 2)), rCH * np.cos(np.radians(HCH / 2))
mol = gto.M(atom=[('C', (0, 0, 0)), ('O', (0, 0, rCO)), ('H', (0, y, -z)), ('H', (0, -y, -z))],
            basis='6-31g', symmetry=True, verbose=0)
print(f"H2CO 6-31G: rCO {rCO} A, rCH {rCH} A, HCH {HCH} deg, {mol.nao} AOs")

# Hartree-Fock: spin algebra and theta dependence from explicit CI vectors
hf = Model(mol); rhf = hf.ground(); nc = hf.nc
def ci_tests(C):
    cas = mcscf.casci.CASCI(rhf, 2, 2)
    h1, ecore = cas.get_h1eff(C)
    h2 = cas.get_h2eff(C[:, nc:nc + 2])
    en = lambda v: fci.direct_spin1.energy(h1, h2, v, 2, (1, 1)) + ecore
    ss = lambda v: fci.spin_op.spin_square(v, 2, (1, 1))[0]
    q = np.sqrt(0.5)
    S = np.array([[0, q], [q, 0]]); T0 = np.array([[0, q], [-q, 0]])
    M = np.array([[0., 1.], [0., 0.]]); Dl = np.array([[-q, 0], [0, q]])
    assert abs(ss(S)) < 1e-10 and abs(ss(T0) - 2) < 1e-10 and abs(ss(M) - 1) < 1e-10
    r = hf.roks(C)
    assert abs(en(S) - r['ES']) < 1e-8 and abs(en(T0) - r['ET']) < 1e-8
    assert abs(en(M) - r['EM']) < 1e-8
    o = C[:, nc:nc + 2]
    g = np.einsum('ijkl,ip,jq,kr,ls->pqrs', hf.eri, o, o, o, o, optimize=True)
    Jaa, Jbb, Jab, Kab = g[0, 0, 0, 0], g[1, 1, 1, 1], g[0, 0, 1, 1], g[0, 1, 0, 1]
    assert abs(en(S) - en(T0) - 2 * Kab) < 1e-8
    HSD = en(q * (S + Dl)) - 0.5 * (en(S) + en(Dl))
    t = 0.37
    Et = en(S) * np.cos(2 * t)**2 + en(Dl) * np.sin(2 * t)**2 + HSD * np.sin(4 * t)
    assert abs(Et - hf.roks(C @ expm(hf.theta(t)))['ES']) < 1e-8
    assert abs(r['G'][nc + 1, nc] - 4 * HSD) < 1e-8
    assert abs(HSD - (g[0, 1, 1, 1] - g[0, 0, 0, 1])) < 1e-8
    curv = 8 * (0.5 * (Jaa + Jbb) - Jab - 2 * Kab)
    assert abs(curv - curvature(hf, C, 2e-3)) < 1e-4
    return Jaa, Jbb, Jab, Kab, curv
ci_tests(distorted(hf, rhf.mo_coeff))
shf = hf.solve(rhf.mo_coeff, 0.5)
vals = ci_tests(shf['C'])
mc = mcscf.CASSCF(rhf, 2, 2)
mc.fcisolver.wfnsym = 'A2'
mc.fix_spin_(ss=0)
mc.fcisolver.wfnsym = 'A2'
mc.chkfile = None; mc.conv_tol = 1e-10
mc.kernel()
assert abs(fci.spin_op.spin_square(np.asarray(mc.ci).reshape(2, 2), 2, (1, 1))[0]) < 1e-5
assert abs(mc.e_tot - shf['ES']) < 1e-6
out("HF E_0", rhf.e_tot, "Eh"); out("HF E_S coupling operator", shf['ES'], "Eh", 7)
out("HF E_S CASSCF(2,2) 1A2", mc.e_tot, "Eh", 7)
out("HF excitation", (shf['ES'] - rhf.e_tot) * EV, "eV", 3)
for lb, x in zip(("J_aa", "J_bb", "J_ab", "K_ab", "theta curvature"), vals):
    out("HF " + lb, x, "Eh", 5)

# PBE0
ks = Model(mol, 'PBE0', (30, 110)); rks = ks.ground(); C0 = rks.mo_coeff
print(f"PBE0 grid (30,110) pruned: {ks.grids.weights.size} points, exact exchange {ks.hyb:.2f}")
uks = dft.uks.UKS(mol, xc='PBE0'); uks.grids = ks.grids
ref = lambda C: [uks.energy_tot(dm=np.array(d)) for d in ks.dms(C)]
Ct = distorted(ks, C0); rt = ks.roks(Ct)
eM, eT = ref(Ct)
assert abs(eM - rt['EM']) < 1e-7 and abs(eT - rt['ET']) < 1e-7
h = 2e-4
for X in range(3):
    for Y in range(X + 1, 4):
        mask = (ks.sh[:, None] == Y) & (ks.sh[None, :] == X)
        g = rt['G'][mask]; u = rng.normal(size=g.size)
        assert np.linalg.norm(g) > 1e-3
        d = g / np.linalg.norm(g) + 0.5 * u / np.linalg.norm(u); d /= np.linalg.norm(d)
        K = np.zeros((ks.n, ks.n)); K[mask] = d; K = K - K.T
        fd = (ks.roks(Ct @ expm(h * K))['ES'] - ks.roks(Ct @ expm(-h * K))['ES']) / (2 * h)
        assert abs(fd - g @ d) < 1e-5
        print(f"slope block {'cabv'[X]}{'cabv'[Y]}: formula {g @ d:.6f}, finite diff {fd:.6f} Eh")
fro = ks.roks(C0)
s1 = ks.solve(C0, 0.5)
s2 = ks.solve(C0, 0.5, shift=0.4, scale=0.7, alt=True)
assert abs(s1['ES'] - s2['ES']) < 1e-9
assert abs(np.array(ks.dms(s1['C'])) - np.array(ks.dms(s2['C']))).max() < 1e-5
assert abs(s1['eps'][nc] - s2['eps'][nc]) > 1e-2 and s1['ES'] < fro['ES']
r1 = ks.roks(s1['C']); gM = np.linalg.norm(r1['GM']) / np.sqrt(2)
K = r1['GM'] / gM; h = 5e-4
ep, em = ref(s1['C'] @ expm(h * K)), ref(s1['C'] @ expm(-h * K))
dM, dT = (ep[0] - em[0]) / (2 * h), (ep[1] - em[1]) / (2 * h)
assert gM > 1e-3 and abs(dM - gM) < 1e-5 and abs(2 * dM - dT) < 1e-5
cf = curvature(ks, s1['C'])
assert cf > 0
out("PBE0 E_0", rks.e_tot, "Eh"); out("E_S frozen ground orbitals", fro['ES'], "Eh")
out("max gradient frozen orbitals", abs(fro['G']).max(), "Eh")
out("E_M", s1['EM'], "Eh"); out("E_T", s1['ET'], "Eh"); out("E_S", s1['ES'], "Eh")
out("E_S other D, lam, shift", s2['ES'], "Eh")
print(f"iterations: shift 0.3 Eh {s1['it']}; shift 0.4 Eh, lam*0.7 {s2['it']}")
print(f"eps_a, eps_b, D=F_c/2: {s1['eps'][nc]:.4f} {s1['eps'][nc+1]:.4f} Eh")
print(f"eps_a, eps_b, D=(F_a+F_b)/2: {s2['eps'][nc]:.4f} {s2['eps'][nc+1]:.4f} Eh")
print(f"slopes dE_M {dM:.6f}, dE_T {dT:.6f}, 2dE_M-dE_T {2*dM-dT:.1e} Eh")
out("excitation frozen", (fro['ES'] - rks.e_tot) * EV, "eV", 3)
out("excitation ROKS", s1['ES'] - rks.e_tot, "Eh"); out("excitation ROKS", (s1['ES'] - rks.e_tot) * EV, "eV", 3)
out("E_M - E_0", (s1['EM'] - rks.e_tot) * EV, "eV", 3)
out("E_S - E_T at ROKS orbitals", (s1['ES'] - s1['ET']) * EV, "eV", 3)
out("theta curvature H2CO PBE0", cf, "Eh", 4)

# ---------- ethylene: sign of lam_ab ----------
rCC, rH, ang = 1.34, 1.09, 117.0
y, z = rH * np.sin(np.radians(ang / 2)), rCC / 2 + rH * np.cos(np.radians(ang / 2))
eth = gto.M(atom=[('C', (0, 0, rCC / 2)), ('C', (0, 0, -rCC / 2))] +
            [('H', (0, a * y, b * z)) for a in (1, -1) for b in (1, -1)],
            basis='sto-3g', symmetry=True, verbose=0)
et = Model(eth, 'PBE0', (30, 86)); g0 = et.ground(); nc, sh, shift = et.nc, et.sh, 0.3
print(f"C2H4 STO-3G PBE0: rCC {rCC} A, rCH {rH} A, HCH {ang} deg, {et.grids.weights.size} points")
V = et.solve(g0.mo_coeff, -0.5, shift, tol=1e-8); CV = V['C']
irr = np.array(symm.label_orb_symm(eth, eth.irrep_id, eth.symm_orb, CV, check=False))
cls = irr[nc] ^ irr[nc + 1]
pairs = [(nc + 1, nc)] + [(p, q) for p in range(et.n) for q in range(et.n)
         if sh[p] > sh[q] and (irr[p] ^ irr[q]) == cls and (p, q) != (nc + 1, nc)]
ip, iq = np.array(pairs).T
def rot(k):
    K = np.zeros((et.n, et.n)); K[ip, iq] = k
    return CV @ expm(K - K.T)
def kappa(C):
    U = CV.T @ et.S @ C
    P = [U[:, sh == k] @ U[:, sh == k].T for k in range(3)]
    return np.array([P[sh[q]][p, q] for p, q in pairs])
h = 1e-3
H = np.array([(et.roks(rot(h * e))['G'][ip, iq] - et.roks(rot(-h * e))['G'][ip, iq]) / (2 * h)
              for e in np.eye(len(pairs))]).T
assert abs(H - H.T).max() < 1e-3
H = 0.5 * (H + H.T)
assert abs(H[0, 0] - curvature(et, CV)) < 2e-3
restmin = np.linalg.eigvalsh(H[1:, 1:]).min()
assert H[0, 0] < 0 and restmin > 0 and (np.linalg.eigvalsh(H) < 0).sum() == 1
gap = V['eps'][ip] - V['eps'][iq] + shift * (sh[ip] - sh[iq])
k0 = 0.1 * rng.normal(size=len(pairs)); k0[0] = 1; k0 *= 2e-4
print(f"rotations in the a-b symmetry class: {len(pairs)}, shift {shift} Eh")
out("H_theta,theta", H[0, 0], "Eh", 4); out("lowest eigenvalue of rest block", restmin, "Eh", 4)
out("lowest eigenvalue of H", np.linalg.eigvalsh(H).min(), "Eh", 4)
out("shifted a-b gap", gap[0], "Eh", 4)
for lab in (-0.5, 0.5):
    mH = (et.lam(lab)[ip, iq] / (2 * gap))[:, None] * H
    mu = np.linalg.eigvals(mH); rad = abs(1 - mu).max()
    C, k = rot(k0), k0.copy()
    for n in range(6):
        C = C @ eigh(et.coupling(et.roks(C), lab, shift))[1]
        k = k - mH @ k
        assert np.linalg.norm(kappa(C) - k) < 0.01 * np.linalg.norm(k) + 1e-3 * np.linalg.norm(k0)
    ratio = np.linalg.norm(kappa(C)) / np.linalg.norm(k0)
    if lab < 0:
        assert mu.real.min() > 0 and rad < 1 and ratio < 1
    else:
        assert mu.real.min() < 0 and rad > 1 and ratio > 1
    print(f"lam_ab {lab:+.1f}: min Re mu {mu.real.min():.4f}, spectral radius {rad:.4f}")
    print(f"  |k6|/|k0| iterated {ratio:.4f}, predicted {np.linalg.norm(k)/np.linalg.norm(k0):.4f}")
col = et.solve(CV @ expm(et.theta(np.pi / 4)), 0.5, shift)
assert col['ES'] < V['ES'] - 0.05
out("C2H4 E_0", g0.e_tot, "Eh"); out("E_S pi-pi*", V['ES'], "Eh"); out("E_S collapsed", col['ES'], "Eh")
out("pi-pi* E_S - E_0", (V['ES'] - g0.e_tot) * EV, "eV", 3)
out("collapsed E_S - E_0", (col['ES'] - g0.e_tot) * EV, "eV", 3)
print("checks complete")
```

It prints:

```
H2CO 6-31G: rCO 1.21 A, rCH 1.1 A, HCH 116.0 deg, 22 AOs
HF E_0 = -113.807921 Eh
HF E_S coupling operator = -113.7051671 Eh
HF E_S CASSCF(2,2) 1A2 = -113.7051671 Eh
HF excitation = 2.796 eV
HF J_aa = 0.73217 Eh
HF J_bb = 0.52606 Eh
HF J_ab = 0.38742 Eh
HF K_ab = 0.00594 Eh
HF theta curvature = 1.83857 Eh
PBE0 grid (30,110) pruned: 9840 points, exact exchange 0.25
slope block ca: formula 2.498947, finite diff 2.498946 Eh
slope block cb: formula 2.186550, finite diff 2.186550 Eh
slope block cv: formula 14.104398, finite diff 14.104397 Eh
slope block ab: formula 0.056576, finite diff 0.056576 Eh
slope block av: formula 0.558659, finite diff 0.558659 Eh
slope block bv: formula 0.484807, finite diff 0.484807 Eh
PBE0 E_0 = -114.326341 Eh
E_S frozen ground orbitals = -114.165552 Eh
max gradient frozen orbitals = 0.203891 Eh
E_M = -114.200841 Eh
E_T = -114.207184 Eh
E_S = -114.194497 Eh
E_S other D, lam, shift = -114.194497 Eh
iterations: shift 0.3 Eh 13; shift 0.4 Eh, lam*0.7 16
eps_a, eps_b, D=F_c/2: -0.2599 -0.0707 Eh
eps_a, eps_b, D=(F_a+F_b)/2: -0.1469 0.0194 Eh
slopes dE_M 0.021456, dE_T 0.042911, 2dE_M-dE_T 1.6e-08 Eh
excitation frozen = 4.375 eV
excitation ROKS = 0.131844 Eh
excitation ROKS = 3.588 eV
E_M - E_0 = 3.415 eV
E_S - E_T at ROKS orbitals = 0.345 eV
theta curvature H2CO PBE0 = 0.5419 Eh
C2H4 STO-3G PBE0: rCC 1.34 A, rCH 1.09 A, HCH 117.0 deg, 12840 points
rotations in the a-b symmetry class: 11, shift 0.3 Eh
H_theta,theta = -1.3205 Eh
lowest eigenvalue of rest block = 2.9112 Eh
lowest eigenvalue of H = -1.3205 Eh
shifted a-b gap = 0.5701 Eh
lam_ab -0.5: min Re mu 0.4350, spectral radius 0.5650
  |k6|/|k0| iterated 0.0082, predicted 0.0082
lam_ab +0.5: min Re mu -0.5791, spectral radius 1.5791
  |k6|/|k0| iterated 14.8792, predicted 14.8793
C2H4 E_0 = -77.527900 Eh
E_S pi-pi* = -77.175921 Eh
E_S collapsed = -77.344286 Eh
pi-pi* E_S - E_0 = 9.578 eV
collapsed E_S - E_0 = 4.996 eV
checks complete
```
